# Roothaan-Hall Equations for Closed Shells in a Nonorthogonal Basis: a numerical check

```python
"""Roothaan-Hall equations for a closed shell in a real nonorthogonal basis.

Result under test:  F C = S C eps,
    F_mn = H_mn + sum_ls P_ls [ (mn,ls) - (1/2)(ml,ns) ],
    E_electronic = (1/2) trace P (H + F),
with S the overlap matrix, H the one-electron matrix, C the orbital
coefficients (columns), P = 2 C_occ C_occ^T the density matrix, and
(mn,ls) = G[m,n,l,s] the repulsion of the charge clouds m*n and l*s.
Helium is treated in eV and angstrom, LiH in atomic units (printed in eV).
"""
from itertools import permutations
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import minimize, minimize_scalar
from pyscf import gto

HARTREE = const.physical_constants["Hartree energy in eV"][0]
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10        # eV angstrom
KINETIC = const.hbar**2 / (const.m_e * const.e) * 1e20          # eV angstrom^2


def density(C_occ):
    return 2 * C_occ @ C_occ.T


def fock(P, H, G):
    coulomb = np.einsum("mnls,ls->mn", G, P)
    exchange = np.einsum("mlns,ls->mn", G, P)
    return H + coulomb - 0.5 * exchange


def trace_energy(P, H, G):
    return 0.5 * np.trace(P @ (H + fock(P, H, G)))


def scf(S, H, G, n_pairs, mix=1.0, tol=1e-8):
    """Iterate from the bare-nucleus guess; returns eps, C, P, energies."""
    P = density(eigh(H, S)[1][:, :n_pairs])
    energies = []
    for _ in range(500):
        energies.append(trace_energy(P, H, G))
        eps, C = eigh(fock(P, H, G), S)
        P_new = density(C[:, :n_pairs])
        if np.max(np.abs(P_new - P)) < tol:
            return eps, C, P_new, energies
        P = P + mix * (P_new - P)
    raise RuntimeError("SCF did not converge")


def determinant_energy(C_occ, S, H, G):
    """<D|H|D>/<D|D> by summing over permutations of the spin orbitals.

    The orbitals may be nonorthogonal and unnormalized."""
    s, h, g = C_occ.T @ S @ C_occ, C_occ.T @ H @ C_occ, G
    for _ in range(4):
        g = np.tensordot(g, C_occ, axes=(0, 0))
    n = 2 * C_occ.shape[1]
    numerator = denominator = 0.0
    for perm in permutations(range(n)):
        if any(k % 2 != perm[k] % 2 for k in range(n)):
            continue                                # spin integral vanishes
        inversions = sum(perm[i] > perm[j]
                         for i in range(n) for j in range(i + 1, n))
        sign = (-1) ** inversions
        a = [k // 2 for k in range(n)]
        b = [perm[k] // 2 for k in range(n)]

        def rest(*skip):
            value = 1.0
            for k in range(n):
                if k not in skip:
                    value *= s[a[k], b[k]]
            return value

        denominator += sign * rest()
        for i in range(n):
            numerator += sign * h[a[i], b[i]] * rest(i)
            for j in range(i + 1, n):
                numerator += sign * g[a[i], b[i], a[j], b[j]] * rest(i, j)
    return numerator / denominator


# ---------- helium: closed-form integrals over 1s Slater functions ----------
Z = 2
zeta = np.array([2.5, 5.0])                                     # 1/angstrom
A, B = zeta[:, None], zeta[None, :]
S = 8 * (A * B) ** 1.5 / (A + B) ** 3
T = KINETIC * 0.5 * A * B * S
V = -COULOMB * 4 * Z * (A * B) ** 1.5 / (A + B) ** 2
H = T + V
pair_norm = (A * B) ** 1.5 / np.pi
pair_exp = A + B
p, q = pair_exp[:, :, None, None], pair_exp[None, None, :, :]
G = (COULOMB * pair_norm[:, :, None, None] * pair_norm[None, None, :, :]
     * 32 * np.pi**2 * (p * p + 3 * p * q + q * q)
     / (p * p * q * q * (p + q) ** 3))

# Quadrature of the defining integrals.
R_MAX = 10.0


def chi(k, r):
    return np.sqrt(zeta[k] ** 3 / np.pi) * np.exp(-zeta[k] * r)


def integrate(f, lo=0.0, hi=R_MAX):
    return quad(f, lo, hi, epsabs=1e-11, epsrel=1e-10, limit=200)[0]


for m, n in [(0, 0), (0, 1), (1, 1)]:
    z = zeta[n]
    s_num = integrate(lambda r: 4 * np.pi * r * r * chi(m, r) * chi(n, r))
    t_num = integrate(lambda r: -0.5 * KINETIC * 4 * np.pi * chi(m, r)
                      * (z * z * r * r - 2 * z * r) * chi(n, r))
    v_num = integrate(lambda r: -Z * COULOMB * 4 * np.pi * r
                      * chi(m, r) * chi(n, r))
    assert abs(s_num - S[m, n]) < 1e-8
    assert abs(t_num - T[m, n]) < 1e-6
    assert abs(v_num - V[m, n]) < 1e-6

unique = [(0, 0, 0, 0), (0, 0, 0, 1), (0, 0, 1, 1),
          (0, 1, 0, 1), (0, 1, 1, 1), (1, 1, 1, 1)]
for m, n, l, s in unique:
    def potential_times_r2(r):
        inner = integrate(lambda x: x * x * chi(l, x) * chi(s, x), 0.0, r)
        outer = integrate(lambda x: x * chi(l, x) * chi(s, x), r, R_MAX)
        return r * inner + r * r * outer
    g_num = COULOMB * 16 * np.pi**2 * integrate(
        lambda r: chi(m, r) * chi(n, r) * potential_times_r2(r))
    assert abs(g_num - G[m, n, l, s]) < 1e-5

# First cycle in detail, then self-consistency.
eps_core, C_core = eigh(H, S)
c_core = C_core[:, 0] * np.sign(C_core[0, 0])
P0 = density(c_core[:, None])
F0 = fock(P0, H, G)
quadratic = [1 - S[0, 1] ** 2,
             -(F0[0, 0] + F0[1, 1] - 2 * S[0, 1] * F0[0, 1]),
             F0[0, 0] * F0[1, 1] - F0[0, 1] ** 2]
eps1, C1 = eigh(F0, S)
c1 = C1[:, 0] * np.sign(C1[0, 0])
ratio1 = -(F0[0, 0] - eps1[0]) / (F0[0, 1] - eps1[0] * S[0, 1])
assert np.allclose(np.sort(np.roots(quadratic)), eps1, atol=1e-7)
assert abs(ratio1 - c1[1] / c1[0]) < 1e-8

eps, C, P, history = scf(S, H, G, 1)
c = C[:, 0] * np.sign(C[0, 0])
F = fock(P, H, G)
E_he = trace_energy(P, H, G)
vee_he = 0.5 * np.trace(P @ (F - H))
assert abs(2 * eps[0] - E_he - vee_he) < 1e-5


def energy_of_ratio(x):
    v = np.array([1.0, x])
    norm = v @ S @ v
    repulsion = np.einsum("mnls,m,n,l,s", G, v, v, v, v)
    return 2 * (v @ H @ v) / norm + repulsion / norm**2


direct = minimize_scalar(energy_of_ratio, bounds=(-0.5, 3.0),
                         method="bounded", options={"xatol": 1e-9})
assert abs(direct.fun - E_he) < 1e-6
assert abs(direct.x - c[1] / c[0]) < 1e-4
single = [2 * H[k, k] + G[k, k, k, k] for k in range(2)]
assert E_he < min(single)

# Near-complete s basis for the same atom and the same method.
n_gauss = 20
he = gto.M(atom="He 0 0 0", verbose=0,
           basis={"He": [[0, [0.08 * 2.0**k, 1.0]] for k in range(n_gauss)]})
E_limit = HARTREE * scf(he.intor("int1e_ovlp"),
                        he.intor("int1e_kin") + he.intor("int1e_nuc"),
                        he.intor("int2e", aosym="s1"), 1)[3][-1]
assert E_he > E_limit

# ---------- LiH: two occupied orbitals, so exchange is tested ----------
bond = 1.6                                                     # angstrom
lih = gto.M(atom=f"Li 0 0 0; H 0 0 {bond}", basis="sto-3g",
            unit="Angstrom", verbose=0)
S2 = lih.intor("int1e_ovlp")
H2 = lih.intor("int1e_kin") + lih.intor("int1e_nuc")
G2 = lih.intor("int2e", aosym="s1")
size = len(S2)

# At an arbitrary orthonormal, unconverged set of orbitals.
rng = np.random.default_rng(3)
trial = rng.normal(size=(size, 2))
w, U = np.linalg.eigh(trial.T @ S2 @ trial)
trial = trial @ U / np.sqrt(w)
P_trial = density(trial)
F_trial = fock(P_trial, H2, G2)
E_trial = determinant_energy(trial, S2, H2, G2)
assert abs(E_trial - trace_energy(P_trial, H2, G2)) < 1e-9
gradient = 4 * (F_trial @ trial - S2 @ trial @ (trial.T @ F_trial @ trial))
numeric = np.zeros_like(trial)
step = 1e-4
for idx in np.ndindex(*trial.shape):
    shift = np.zeros_like(trial)
    shift[idx] = step
    numeric[idx] = (determinant_energy(trial + shift, S2, H2, G2)
                    - determinant_energy(trial - shift, S2, H2, G2)) / (2 * step)
grad_error = np.max(np.abs(numeric - gradient))
assert np.max(np.abs(gradient)) > 0.1
assert grad_error < 1e-4      # second-order error of the finite difference

# Self-consistent solution against unconstrained minimization.
eps2, C2, P2, history2 = scf(S2, H2, G2, 2, mix=0.5)
F2 = fock(P2, H2, G2)
E2 = trace_energy(P2, H2, G2)
assert np.max(np.abs(F2 @ C2 - S2 @ C2 * eps2)) < 1e-6
assert abs(np.trace(P2 @ S2) - 4) < 1e-9
assert np.allclose(P2 @ S2 @ P2, 2 * P2, atol=1e-9)
start = eigh(H2, S2)[1][:, :2] + 0.1 * rng.normal(size=(size, 2))
found = minimize(lambda x: determinant_energy(x.reshape(size, 2), S2, H2, G2),
                 start.ravel(), method="BFGS")
assert abs(found.fun - E2) < 1e-6

one_electron = np.trace(P2 @ H2)
E_coul = 0.5 * np.einsum("mn,ls,mnls", P2, P2, G2)
E_exch = -0.25 * np.einsum("mn,ls,mlns", P2, P2, G2)
orbital_sum = 2 * eps2[:2].sum()
assert abs(orbital_sum - (E2 + E_coul + E_exch)) < 1e-6
E_nuc = lih.energy_nuc()


def row(label, values, digits=4):
    print(label + ":", "  ".join(f"{x:.{digits}f}" for x in np.atleast_1d(values)))


def tri(M):
    return [M[0, 0], M[0, 1], M[1, 1]]


print("HELIUM, two 1s Slater functions")
row("exponents (1/angstrom)", zeta, 1)
row("e^2/(4 pi eps0) (eV angstrom)", COULOMB, 5)
row("hbar^2/m (eV angstrom^2)", KINETIC, 5)
row("hartree (eV)", HARTREE, 5)
row("overlap S12", S[0, 1], 6)
row("kinetic T11 T12 T22 (eV)", tri(T))
row("nuclear V11 V12 V22 (eV)", tri(V))
row("one-electron H11 H12 H22 (eV)", tri(H))
row("(11,11) (11,12) (11,22) (eV)", [G[i] for i in unique[:3]])
row("(12,12) (12,22) (22,22) (eV)", [G[i] for i in unique[3:]])
row("bare-nucleus lowest level (eV)", eps_core[0])
row("bare-nucleus c1 c2", c_core, 6)
row("first P11 P12 P22", tri(P0), 6)
row("first F11 F12 F22 (eV)", tri(F0))
row("first energy (eV)", history[0])
row("quadratic: coefficient of eps^2", quadratic[0], 6)
row("quadratic: coefficient of eps (eV)", quadratic[1])
row("quadratic: constant (eV^2)", quadratic[2], 3)
row("its two roots (eV)", eps1)
row("new ratio c2/c1", ratio1, 6)
row("new c1 c2", c1, 6)
row("energies of first cycles (eV)", history[:6], 5)
print("cycles to density change below 1e-8:", len(history))
row("converged c1 c2", c, 6)
row("converged P11 P12 P22", tri(P), 6)
row("converged F11 F12 F22 (eV)", tri(F))
row("converged orbital energies (eV)", eps)
row("electron repulsion (eV)", vee_he)
row("twice occupied orbital energy (eV)", 2 * eps[0])
row("helium energy (eV)", E_he)
row("helium energy (hartree)", E_he / HARTREE, 6)
row("minimum over mixing ratio (eV)", direct.fun)
row("energy, function 1 alone, 2 alone (eV)", single)
print("s Gaussians in large basis:", n_gauss)
row("large-basis energy (eV)", E_limit)
row("two-function energy above it (eV)", E_he - E_limit)
print("LITHIUM HYDRIDE, RHF/STO-3G, basis functions:", size)
row("bond length (angstrom)", bond, 1)
row("trial determinant, permutation sum (eV)", E_trial * HARTREE)
row("trial determinant, trace formula (eV)",
    trace_energy(P_trial, H2, G2) * HARTREE)
row("largest trial gradient entry (eV)", np.max(np.abs(gradient)) * HARTREE)
print(f"largest gradient mismatch (eV): {grad_error * HARTREE:.1e}")
row("occupied orbital energies (eV)", eps2[:2] * HARTREE)
row("one-electron energy (eV)", one_electron * HARTREE)
row("Coulomb energy (eV)", E_coul * HARTREE)
row("exchange energy (eV)", E_exch * HARTREE)
row("electronic energy, trace formula (eV)", E2 * HARTREE)
row("electronic energy, direct minimum (eV)", found.fun * HARTREE)
row("twice sum of occupied levels (eV)", orbital_sum * HARTREE)
row("nuclear repulsion (eV)", E_nuc * HARTREE)
row("total energy (eV)", (E2 + E_nuc) * HARTREE)
row("total energy (hartree)", E2 + E_nuc, 6)
print("all good")
```

Output:

```
HELIUM, two 1s Slater functions
exponents (1/angstrom): 2.5  5.0
e^2/(4 pi eps0) (eV angstrom): 14.39965
hbar^2/m (eV angstrom^2): 7.61996
hartree (eV): 27.21139
overlap S12: 0.838052
kinetic T11 T12 T22 (eV): 23.8124  39.9121  95.2496
nuclear V11 V12 V22 (eV): -71.9982  -90.5074  -143.9965
one-electron H11 H12 H22 (eV): -48.1858  -50.5954  -48.7469
(11,11) (11,12) (11,22) (eV): 22.4994  22.4458  29.3326
(12,12) (12,22) (22,22) (eV): 23.7031  32.1922  44.9989
bare-nucleus lowest level (eV): -53.8989
bare-nucleus c1 c2: 0.508072  0.535022
first P11 P12 P22: 0.516274  0.543659  0.572497
first F11 F12 F22 (eV): -20.1672  -24.2302  -9.3395
first energy (eV): -74.9511
quadratic: coefficient of eps^2: 0.297668
quadratic: coefficient of eps (eV): -11.1057
quadratic: constant (eV^2): -398.750
its two roots (eV): -22.4256  59.7345
new ratio c2/c1: 0.415429
new c1 c2: 0.731491  0.303883
energies of first cycles (eV): -74.95115  -77.82500  -77.83088  -77.83090  -77.83090  -77.83090
cycles to density change below 1e-8: 7
converged c1 c2: 0.741785  0.292790
converged P11 P12 P22: 1.100490  0.434375  0.171452
converged F11 F12 F22 (eV): -23.0586  -26.4116  -11.6681
converged orbital energies (eV): -25.1606  57.2160
electron repulsion (eV): 27.5096
twice occupied orbital energy (eV): -50.3213
helium energy (eV): -77.8309
helium energy (hartree): -2.860233
minimum over mixing ratio (eV): -77.8309
energy, function 1 alone, 2 alone (eV): -73.8722  -52.4949
s Gaussians in large basis: 20
large-basis energy (eV): -77.8703
two-function energy above it (eV): 0.0394
LITHIUM HYDRIDE, RHF/STO-3G, basis functions: 6
bond length (angstrom): 1.6
trial determinant, permutation sum (eV): -166.3644
trial determinant, trace formula (eV): -166.3644
largest trial gradient entry (eV): 93.0572
largest gradient mismatch (eV): 4.5e-07
occupied orbital energies (eV): -63.9131  -7.7626
one-electron energy (eV): -338.5118
Coulomb energy (eV): 156.6984
exchange energy (eV): -59.1182
electronic energy, trace formula (eV): -240.9316
electronic energy, direct minimum (eV): -240.9316
twice sum of occupied levels (eV): -143.3514
nuclear repulsion (eV): 26.9993
total energy (eV): -213.9322
total energy (hartree): -7.861865
all good
```
